# Separating Silicon-Interface Charge from Upper-Stack Offset with a Terraced Oxide

Let a silicon dioxide interlayer be etched into terraces of different thickness $t$ and covered everywhere by the same high-permittivity film and gate. If the charges and dipoles are the same on every terrace, and the interlayer has no bulk charge, the flat-band voltage is a straight line in the total equivalent oxide thickness $E$:

$$V_{FB}=\phi_{ms}+\Delta-\frac{qN_i}{\varepsilon_{ox}}E .$$

The slope gives $N_i$, the net charge density at the silicon interface in elementary charges per area. The intercept at $E=0$, less the gate–silicon work-function difference $\phi_{ms}$ in volts, gives $\Delta$, the combined offset of the charges and dipoles above the interlayer. Here $q>0$, and $N_i$ is positive for positive charge.

## Two terraces by hand

The high-permittivity film has thickness $h=4.0$ nm and relative permittivity 18. The oxide thickness with the same capacitance is

$$H=h\frac{\varepsilon_{ox}}{\varepsilon_h}=4.0\times\frac{3.9}{18}=0.867\ \text{nm},\qquad E=t+H .$$

Suppose that two terraces, nominally 2 and 7 nm thick, give the readings $(E,V_{FB})=(2.83\ \text{nm},-0.347\ \text{V})$ and $(7.84\ \text{nm},-0.455\ \text{V})$. The slope and intercept are

$$b=\frac{-0.455+0.347}{7.84-2.83}=-0.0216\ \text{V/nm},$$

$$a=-0.347+0.0216\times2.83=-0.286\ \text{V}.$$

For SiO$_2$, $\varepsilon_{ox}/q=2.155\times10^{10}$ cm$^{-2}$ per mV/nm. Hence $N_i=-\varepsilon_{ox}b/q\approx4.65\times10^{11}$ cm$^{-2}$.

The offset requires $\phi_{ms}$. The gate work function is 4.60 eV. That of the p-type silicon is the electron affinity plus the gap, less the height of the Fermi level above the valence band. With acceptor density $N_A=10^{17}$ cm$^{-3}$, valence-band density of states $N_V=3.1\times10^{19}$ cm$^{-3}$ and $kT/q=25.85$ mV,

$$\phi_{ms}=4.60-\left[4.05+1.12-0.02585\ln(310)\right]=-0.422\ \text{V}.$$

Therefore $\Delta=-0.286+0.422=0.136$ V. Two points determine the line but cannot show whether a line is the right description.

## Why only one charge multiplies $E$

Let $x$ run from the silicon surface towards the gate. At flat band the field in the silicon is zero. Gauss's law then makes the displacement at $x$ equal to the charge per area $\sigma(x)$ lying between the silicon and $x$, including the charge on the silicon surface. Since the displacement is $-\varepsilon\,d\psi/dx$, the potential of the gate relative to the silicon is

$$\psi_G=-\int_0^{t+h}\frac{\sigma(x)}{\varepsilon(x)}\,dx .$$

A sheet of $N$ charges per area at $x_0$ contributes to $\sigma$ only beyond $x_0$. Its share is

$$-qN\int_{x_0}^{t+h}\frac{dx}{\varepsilon(x)}=-\frac{qN}{\varepsilon_{ox}}z,$$

where $z$ is its oxide-equivalent distance from the gate. Positive charge requires a more negative gate, by an amount that grows with this distance.

The applied voltage is the difference of Fermi levels, whereas $\psi_G$ is the difference of electrostatic potentials. The work functions account for the difference between them: $V_{FB}=\phi_{ms}+\psi_G$.

The separate contributions are as follows.

- Charge $N_i$ at the silicon interface has $z=E$ and gives $-qN_iE/\varepsilon_{ox}$.
- Charge $N_b$ at the interface between SiO$_2$ and the upper film has $z=H$ and gives $-qN_bH/\varepsilon_{ox}$.
- Uniform charge density $\rho_h$ in the upper film gives $-(q\rho_h/\varepsilon_h)\int_0^h s\,ds=-q\rho_hh^2/(2\varepsilon_h)$, where $s$ is the distance to the gate.
- A dipole is a sheet $-\sigma_d$ and, a distance $d$ nearer the gate, a sheet $+\sigma_d$. In a medium of permittivity $\varepsilon$ the two contributions add to $\sigma_dd/\varepsilon$. The common distance to the gate cancels because the net charge is zero.

A dipole step $D$ is thus positive when the potential rises towards the gate. With one step at the bottom of the upper film and one at the gate,

$$\Delta=D_{if}+D_{gate}-\frac{qN_bH}{\varepsilon_{ox}}-\frac{q\rho_hh^2}{2\varepsilon_h}.$$

Nothing here depends on $t$, which proves the opening formula under its stated conditions. $N_i$ includes charge held in interface traps at flat band, so it need not be fixed charge alone. The expression for $\Delta$ assumes that $N_i$ lies at the silicon surface and that there is no dipole there. A dipole at that interface would add to $\Delta$. So would charge lying a fixed distance $x_0$ inside the oxide, which has $z=E-x_0$ and adds $qN_ix_0/\varepsilon_{ox}$ to the intercept, 23 mV for $5\times10^{11}$ cm$^{-2}$ at 1 nm.

The choice of horizontal axis matters. Substituting $E=t+H$ shows that the intercept of a plot against $t$ is $\phi_{ms}+\Delta-qN_iH/\varepsilon_{ox}$. It still contains silicon-interface charge.

## What the offset contains

The readings above were simulated from a stack with known contents: $N_i=5\times10^{11}$ cm$^{-2}$, $N_b=10^{12}$ cm$^{-2}$, $\rho_h=2\times10^{18}$ cm$^{-3}$, $D_{if}=0.300$ V and $D_{gate}=-0.100$ V. The charge $N_b$ contributes $-40.2$ mV and $\rho_h$ contributes $-16.1$ mV. Hence

$$\Delta=0.300-0.100-0.0402-0.0161=0.1437\ \text{V}.$$

A single dipole of 0.1437 V, with no upper charge at all, would produce the same flat-band voltages on every terrace. The terraced series therefore determines the sum but not its parts.

A second series can go further. Hold $t$ fixed, vary $h$, and suppose that the densities and dipoles do not change with $h$. The general sum becomes

$$V_{FB}=\phi_{ms}+D_{if}+D_{gate}-\frac{qN_it}{\varepsilon_{ox}}-\frac{q(N_i+N_b)H}{\varepsilon_{ox}}-\frac{q\rho_hh^2}{2\varepsilon_h}.$$

If $\rho_h$ is negligible, the slope against $H$ gives $N_i+N_b$. Subtracting the $N_i$ found from the terraces leaves $N_b$. If $\rho_h$ matters, the curvature in $h$ must be fitted as well. The two dipoles still appear only as a sum.

## The fit for any number of terraces

Let the readings be $E_j$ and $V_j$, with independent errors of standard deviation $s_V$ and $s_E$. If the true point lies on $V=a+bE$, the residual $V_j-a-bE_j$ equals the voltage error minus $b$ times the EOT error. Its variance is $s_V^2+b^2s_E^2$. The procedure is:

1. Start with $b=0$ and set $w_j=1/(s_{V,j}^2+b^2s_{E,j}^2)$.
2. With these weights held fixed, minimize $\sum_jw_j(V_j-a-bE_j)^2$.
3. Recompute the weights from the new $b$ and repeat until $b$ settles.
4. Report $N_i=-\varepsilon_{ox}b/q$ and $\Delta=a-\phi_{ms}$, with their errors and chi-square.

Setting the derivative with respect to $a$ to zero gives $a=\bar V-b\bar E$, where bars are weighted means. Inserting this and differentiating with respect to $b$ gives

$$b=\frac{\sum_jw_j(E_j-\bar E)(V_j-\bar V)}{S_w},\qquad S_w=\sum_jw_j(E_j-\bar E)^2 .$$

For the errors, let $W=\sum_jw_j$ and treat each reading as having variance $1/w_j$. The term with $\bar V$ drops out of $b$, because $\sum_jw_j(E_j-\bar E)=0$. So $V_j$ enters $b$ with coefficient $w_j(E_j-\bar E)/S_w$, and

$$\operatorname{var}b=\sum_j\frac{w_j^2(E_j-\bar E)^2}{S_w^2}\frac1{w_j}=\frac1{S_w}.$$

Similarly $\operatorname{var}\bar V=1/W$. The covariance of $\bar V$ and $b$ is proportional to $\sum_jw_j(E_j-\bar E)$ and vanishes. From $a=\bar V-b\bar E$ it follows that

$$\operatorname{var}a=\frac1W+\frac{\bar E^2}{S_w},\qquad \operatorname{cov}(a,b)=-\frac{\bar E}{S_w}.$$

These formulas neglect the small effect of EOT errors on the coefficients themselves, which is estimated below.

## Six terraces

The complete simulated series has $s_V=5$ mV and $s_E=0.03$ nm:

| $t$ (nm) | $E$ read (nm) | $V_{FB}$ read (V) |
|---|---|---|
| 2 | 2.83 | −0.347 |
| 3 | 3.83 | −0.373 |
| 4 | 4.89 | −0.391 |
| 5 | 5.87 | −0.415 |
| 6 | 6.83 | −0.438 |
| 7 | 7.84 | −0.455 |

All weights are equal, so they cancel from $b$. The means are $\bar E=5.348$ nm and $\bar V=-0.4032$ V, and the unweighted sum $S=\sum_j(E_j-\bar E)^2$ is 17.53 nm$^2$. The sum of products of deviations is $-0.3798$ V nm. Thus

$$b=\frac{-0.3798}{17.53}=-0.02166\ \text{V/nm},$$

$$a=-0.4032+0.02166\times5.348=-0.287\ \text{V}.$$

The effective error per point is $s=\sqrt{5^2+(21.66\times0.03)^2}=5.04$ mV. It gives

$$s_b=\frac{5.04}{\sqrt{17.53}}=1.20\ \text{mV/nm},\qquad s_a=5.04\sqrt{\frac16+\frac{5.348^2}{17.53}}=6.8\ \text{mV}.$$

The results are $N_i=(4.67\pm0.26)\times10^{11}$ cm$^{-2}$ and $\Delta=0.134\pm0.007$ V. Both lie below the known values, by 1.3 and 1.4 standard errors. They err together because the correlation of $a$ and $b$ is $-0.95$: a line that is too shallow meets the axis too low. Terraces with smaller $E$ would shorten the extrapolation, provided that the upper stack remained unchanged on them.

Chi-square is 1.08 for four degrees of freedom, so the line is compatible with the readings. This does not establish the assumptions, as the next two sections show.

## Charge inside the interlayer

Let the SiO$_2$ contain a uniform charge density $\rho$. Charge at $x$ has oxide-equivalent distance $E-x$ from the gate, so the added voltage is

$$-\frac{q\rho}{\varepsilon_{ox}}\int_0^t(E-x)\,dx=-\frac{q\rho}{\varepsilon_{ox}}\left(Et-\frac{t^2}{2}\right).$$

With $t=E-H$, the bracket equals $(E-H)(E+H)/2$. The contribution is therefore

$$-\frac{q\rho}{2\varepsilon_{ox}}(E^2-H^2).$$

The flat-band law with this term was compared with a numerical solution of the nonlinear Poisson equation in the silicon and the whole stack. Eight random cases had interface densities up to $10^{12}$ cm$^{-2}$ in magnitude, bulk densities up to $5\times10^{17}$ cm$^{-3}$ in the interlayer and $3\times10^{18}$ cm$^{-3}$ in the upper film, and dipole steps up to 0.15 V. The largest difference was $2.4\times10^{-12}$ V.

To see what a straight line makes of the curvature, write $E=\bar E+y$, so that $E^2=\bar E^2+2\bar Ey+y^2$. For evenly spaced terraces with equal weights, $\sum y^3=0$, and the fitted slope of $E^2$ is $2\bar E$. The line then reports $N_i+\rho\bar E$.

At $\rho=10^{17}$ cm$^{-3}$ and $\bar E=5.37$ nm, the false charge is $5.4\times10^{10}$ cm$^{-2}$, twice the statistical error. The offset is also too high, by 6.2 mV.

A quadratic fit removes the bias of $N_i$: its linear coefficient is $-qN_i/\varepsilon_{ox}$ and its quadratic coefficient is $-q\rho/(2\varepsilon_{ox})$. Applied to the six readings, it gives $\rho=(-1.3\pm3.5)\times10^{17}$ cm$^{-3}$ and $N_i=(5.4\pm1.9)\times10^{11}$ cm$^{-2}$. The error of $N_i$ has grown about sevenfold. The narrow error of the straight line therefore depends on independent knowledge that $\rho$ is small, which these readings do not supply.

## An offset that changes along the terraces

Suppose that the upper offset drifts as $\Delta+\alpha t$. Since $\alpha t=\alpha E-\alpha H$, the data remain a straight line. The slope rises by $\alpha$, and the inferred $N_i$ changes by $-\varepsilon_{ox}\alpha/q$. A drift of 10 mV/nm creates an error of $-2.2\times10^{11}$ cm$^{-2}$, without any increase in chi-square. This series alone cannot expose it.

A change confined to one terrace is different. Let $V_{FB}$ on the thinnest terrace fall by 50 mV. On the true grid its deviation from the mean is $y_1=-2.5$ nm, and $S=17.5$ nm$^2$. By the formula for $b$, the slope changes by

$$\frac{(-50)(-2.5)}{17.5}=7.1\ \text{mV/nm},$$

which lowers the inferred $N_i$ by $1.5\times10^{11}$ cm$^{-2}$. The fitted constant absorbs a fraction $1/n$ of the squared disturbance and the slope absorbs $y_1^2/S$. With otherwise error-free data and $s_V=5$ mV, what remains is

$$\chi^2=\left(\frac{50}{5}\right)^2\left(1-\frac16-\frac{2.5^2}{17.5}\right)=47.6 .$$

For four degrees of freedom this is a clear failure of the line. It calls for examining the thin terrace, and for repeating the fit without it if the upper stack there has changed.

## Errors in the thickness axis

With more than three terraces, random EOT errors make an unweighted slope too small in magnitude on average. Let $y_j$ be the centred true values and $u_j$ the centred errors, with $P=\sum y_ju_j$ and $R=\sum u_j^2$. The ratio of fitted to true slope is

$$\frac{S+P}{S+2P+R}\approx1-\frac PS-\frac RS+\frac{2P^2}{S^2}.$$

The averages are $\langle P\rangle=0$, $\langle P^2\rangle=Ss_E^2$ and $\langle R\rangle=(n-1)s_E^2$. To leading order the fractional loss is thus $(n-3)s_E^2/S$. It is $1.5\times10^{-4}$ in the example and negligible. With $s_E$ raised to 0.3 nm the formula gives 0.0154, and random sampling gave 0.0152.

An error shared by all terraces can be more serious. In accumulation the holes lie a little below the silicon surface. If the measured capacitance is taken as that of the insulator alone, this depth is counted as oxide. A triangular well with a silicon field of 1.5 MV/cm and a single hole mass of 0.29 electron masses puts the mean depth at about 1.5 nm. Dividing by $\kappa=\varepsilon_s/\varepsilon_{ox}=3$, where $\varepsilon_s$ is the silicon permittivity, gives an EOT excess $\delta\approx0.5$ nm. This is only an order-of-magnitude estimate. The holes screen the field, which places them deeper than the triangular well does, while a capacitance measures how the product of charge and depth changes with charge, which is less than the mean depth. These two corrections act in opposite directions. The unrounded value, 0.497 nm, is used below as an assumed excess.

If $V_{FB}$ is nevertheless correct, replacing $E$ by $E+\delta$ leaves the slope alone and moves the intercept by $-b\delta$, here 11.5 mV. A further error arises if $V_{FB}$ is located on the capacitance curve by means of the EOT itself. To follow it, let $u=q\psi_s/kT$, where $\psi_s$ is the surface potential, and define the Debye length by $L^2=\varepsilon_skT/(q^2N_A)$. Integrating the Poisson equation once, with holes in Boltzmann equilibrium and electrons neglected, gives the surface field $F$:

$$F^2=2\left(\frac{kT}{qL}\right)^2(e^{-u}+u-1).$$

For small $u$ the last bracket is $u^2/2-u^3/6$, so $F\approx(kT/qL)(u-u^2/6)$. The gate-charge change is $\varepsilon_sF$. Differentiating it with respect to $\psi_s$ gives the silicon capacitance $(\varepsilon_s/L)(1-u/3)$. At $u=0$, adding the insulator in series,

$$\frac1{C_{FB}}=\frac E{\varepsilon_{ox}}+\frac L{\varepsilon_s}.$$

An EOT that is too large by $\delta$ raises the target value of $1/C$ by $\delta/\varepsilon_{ox}$. The silicon supplies this increase when $(L/\varepsilon_s)(u/3)=\delta/\varepsilon_{ox}$, or $u=3\kappa\delta/L$. The gate voltage has then moved by $\psi_s$ plus the insulator drop $\varepsilon_sFE/\varepsilon_{ox}$. To leading order,

$$\delta V_{FB}=\frac{3kT}{q}\frac{\kappa\delta}{L}\left(1+\frac{\kappa E}{L}\right).$$

With $L=12.9$ nm this gives 15 mV on the thinnest terrace and 25 mV on the thickest. The numerical Poisson solution gives 14.2 and 23.8 mV. The error grows with $E$, so it enters the slope: the solution yields an $N_i$ too low by $4\times10^{10}$ cm$^{-2}$ and an intercept too high by 19 mV. Both exceed the statistical errors. These numbers hold only if the silicon responds classically at flat band. In a real stack the holes are also pushed away from the interface at flat band, over a length of order $\hbar/\sqrt{2mkT}\approx2$ nm for the mass above. This adds roughly 1.4 nm to $L$ in $C_{FB}$, close to the 1.5 nm assumed for accumulation. Removing the excess from the EOT while keeping the classical $C_{FB}$ then produces an error of similar size and opposite sign, about $-20$ to $-30$ mV, whereas leaving it in largely cancels the error in the reading. The EOT and the flat-band capacitance must therefore come from the same model of the silicon, with confinement included in both. The shift $-b\delta$ of the intercept is removed only by correcting the axis.

## The example beside a real stack

The parameters are rough values for an HfO$_2$-like film and a TiN-like gate. An interface charge of $5\times10^{11}$ cm$^{-2}$ is high for a well-annealed Si/SiO$_2$ interface, where roughly $10^{11}$ cm$^{-2}$ or less is typical. Interlayers in scaled transistors are near or below 1 nm, so applying the fitted $\Delta$ to them is an extrapolation. A constant upper offset is not assured, because deposition and annealing can alter a thin interlayer and its dipole. The 50 mV and 10 mV/nm cases above show the consequences for assumed, not measured, changes. An error of 0.1 eV in the gate work function moves $\Delta$ by 0.1 V, far more than its fitting error.

Two other neglected effects are smaller at 300 K. Incomplete acceptor ionization shifts $\phi_{ms}$ by about 2 mV, and degeneracy by 0.03 mV. Use at 400 K would shift it by 64 mV if the gap were fixed. The interlayer field is 0.23 MV/cm at flat band, due to $N_i$. In the assumed accumulation state the silicon field adds $3\times1.5=4.5$ MV/cm, and the total of about 4.7 MV/cm is below a rough breakdown field of 10 MV/cm. For electrons meeting ideal barriers of 3.1 eV in SiO$_2$ and 1.5 eV in the upper film, with masses of 0.5 and 0.2 electron masses, the exponential factor for direct tunnelling through the thinnest stack is near $10^{-21}$ if the fields and dipole steps in the stack are ignored. Other plausible masses can change this by orders of magnitude. Leakage through traps is not included in that estimate. The numerical output lists the remaining intermediate values.

## Computed results

```
Temperature 300 K, kT/q 25.852 mV
Relative permittivity: SiO2 3.9, high-k 18.0, Si 11.7
High-k thickness 4.0 nm, its EOT H 0.8667 nm
Acceptors 1.0e+17 cm^-3, N_V 3.1e+19 cm^-3
Gate work function 4.60 eV, Si affinity 4.05 eV, gap 1.12 eV
phi_ms -0.4217 V, Debye length 12.929 nm
Known N_i 5.00e+11 cm^-2, N_b 1.00e+12 cm^-2, rho_h 2.0e+18 cm^-3
Dipole steps: interface 0.300 V, gate -0.100 V
Offset from N_b -40.21 mV, from rho_h -16.08 mV
Known total offset Delta 0.1437 V
Known slope -23.199 mV/nm, intercept at E=0 -0.2780 V
Intercept at zero interlayer thickness -0.2981 V
Largest law-solver difference 2.4e-12 V
Reading errors: V_FB 5.0 mV, EOT 0.03 nm
t (nm) | true EOT (nm) | true V_FB (V) | read EOT (nm) | read V_FB (V) | residual (mV)
2.0 | 2.8667 | -0.3445 | 2.83 | -0.347 | 1.62
3.0 | 3.8667 | -0.3677 | 3.83 | -0.373 | -2.72
4.0 | 4.8667 | -0.3909 | 4.89 | -0.391 | 2.24
5.0 | 5.8667 | -0.4141 | 5.87 | -0.415 | -0.53
6.0 | 6.8667 | -0.4373 | 6.83 | -0.438 | -2.74
7.0 | 7.8667 | -0.4605 | 7.84 | -0.455 | 2.13
Mean read EOT 5.3483 nm, centred sum of squares 17.5333 nm^2
Mean read V_FB -0.40317 V, effective error 5.042 mV
Fitted slope -21.659 +- 1.204 mV/nm
Fitted intercept -0.2873 +- 0.0068 V
Fitted N_i 4.668e+11 +- 2.6e+10 cm^-2
Fitted Delta 0.1344 +- 0.0068 V (phi_ms taken as known)
Correlation of a and b -0.953
Chi-square 1.08 for 4 degrees, p 0.898
Slope reduction by EOT errors: example 1.5e-04; 0.3 nm test 0.0152
Quadratic fit: rho_il -1.32e+17 +- 3.5e+17 cm^-3
Quadratic fit: N_i 5.37e+11 +- 1.9e+11 cm^-2
Interlayer charge 1e+17 cm^-3: line N_i error 5.37e+10 cm^-2, offset error 6.18 mV
Offset drift 10 mV/nm: N_i error -2.16e+11 cm^-2
Roll-off -50 mV on thinnest: N_i error -1.54e+11 cm^-2, chi-square 47.6
Accumulation estimate: Si field 1.5 MV/cm, hole mass 0.29, depth 1.49 nm, EOT excess 0.497 nm
Excess in EOT only: intercept error 11.53 mV
Excess also in C_FB: V_FB errors 14.2 to 23.8 mV
Excess also in C_FB: N_i error -4.13e+10 cm^-2, intercept error 19.3 mV
Incomplete ionization (45 meV level): phi_ms shift 1.72 mV; degeneracy 0.029 mV
phi_ms shift from 300 to 400 K at fixed gap 64.3 mV
SiO2 field: flat band 0.232 MV/cm, accumulation 4.50 MV/cm
Thinnest stack, direct tunnelling: log10 transmission -20.8 (barriers 3.1, 1.5 eV; masses 0.5, 0.2)
```
